\section*{Iron chemical potential in wüstite from oxygen potentials by Gibbs–Duhem integration}

\section*{Setting}

Wüstite, $\mathrm{Fe}_{1-x}\mathrm{O}$, has fewer iron atoms than oxygen atoms. The number $x$ is the net iron deficit per oxygen atom. The phase exists over a range of $x$, bounded on the iron-rich side by coexistence with metallic iron, at $x=x_0$, and on the oxygen-rich side by coexistence with magnetite, $\mathrm{Fe_3O_4}$, at $x=x_1$. An experiment equilibrates samples with a gas of known oxygen pressure $p$ and determines $x$. It therefore yields the oxygen potential as a function of composition. The problem is to find the iron potential from these data.

Temperature $T$ and total pressure are fixed, the oxide is in internal equilibrium, and iron and oxygen are its only components. Potentials are molar. The zero of $\mu_{\rm O}$ is half a mole of $\mathrm{O_2}$ gas at $p^\circ=1$ bar, and the zero of $\mu_{\rm Fe}$ is pure solid iron, both at the temperature $T$.

\section*{(a) The differential relation}

\textbf{Question.} How are changes of $\mu_{\rm Fe}$ and $\mu_{\rm O}$ related within the single phase? In which direction does each potential move as $x$ grows?

\textbf{Solution.} Let $G(n_{\rm Fe},n_{\rm O})$ be the Gibbs energy of a piece of oxide. Surface energy is neglected, so multiplying both amounts by $\lambda$ multiplies $G$ by $\lambda$. Differentiating $G(\lambda n_{\rm Fe},\lambda n_{\rm O})=\lambda G(n_{\rm Fe},n_{\rm O})$ with respect to $\lambda$ at $\lambda=1$ gives
\begin{equation}
G=n_{\rm Fe}\mu_{\rm Fe}+n_{\rm O}\mu_{\rm O},\qquad
\mu_i=\frac{\partial G}{\partial n_i}.
\end{equation}
The differential of this expression is
\begin{equation}
dG=\mu_{\rm Fe}dn_{\rm Fe}+\mu_{\rm O}dn_{\rm O}
+n_{\rm Fe}d\mu_{\rm Fe}+n_{\rm O}d\mu_{\rm O}.
\end{equation}
At fixed temperature and pressure, the definition of the potentials gives $dG=\mu_{\rm Fe}dn_{\rm Fe}+\mu_{\rm O}dn_{\rm O}$. Subtraction leaves the Gibbs--Duhem equation,
\begin{equation}
n_{\rm Fe}d\mu_{\rm Fe}+n_{\rm O}d\mu_{\rm O}=0 .
\end{equation}
Dividing by $n_{\rm O}$ and using $n_{\rm Fe}/n_{\rm O}=1-x$,
\begin{equation}
d\mu_{\rm Fe}=-\frac{d\mu_{\rm O}}{1-x}. \label{diff}
\end{equation}

The directions follow from stability. Write $G=n_{\rm O}\,g(x)$ with $x=1-n_{\rm Fe}/n_{\rm O}$. Then $\partial x/\partial n_{\rm Fe}=-1/n_{\rm O}$ and $\partial x/\partial n_{\rm O}=n_{\rm Fe}/n_{\rm O}^2=(1-x)/n_{\rm O}$, so
\begin{equation}
\mu_{\rm Fe}=-g',\qquad \mu_{\rm O}=g+(1-x)g'. \label{mus}
\end{equation}
A second differentiation gives $d\mu_{\rm Fe}=-g''dx$ and
\begin{equation}
d\mu_{\rm O}=\left[g'-g'+(1-x)g''\right]dx=(1-x)g''dx ,
\end{equation}
which reproduces (\ref{diff}). A homogeneous phase that is stable against separation into two compositions has $g''>0$. Hence $\mu_{\rm O}$ rises and $\mu_{\rm Fe}$ falls as iron is removed.

The derivation does not ask whether the deficit consists of isolated vacancies, clusters or a mixture of vacancies and interstitials. Only the overall atomic ratio enters.

\section*{(b) The integral and its constant}

\textbf{Question.} Express $\mu_{\rm Fe}(x)$ through the measured oxygen pressures. What fixes the integration constant, and between what limits must the answer lie?

\textbf{Solution.} Equilibrium of $\mathrm{O_2}\rightleftharpoons 2\,\mathrm{O}$ between gas and oxide requires $2\mu_{\rm O}=\mu_{\rm O_2}$. For an ideal gas,
\begin{equation}
\mu_{\rm O}=\tfrac12RT\ln\frac{p}{p^\circ}. \label{gas}
\end{equation}
Equation (\ref{diff}) determines changes of $\mu_{\rm Fe}$, not its value. The missing constant comes from the iron boundary, where the oxide coexists with the metal and the two iron potentials are equal. If the small amount of oxygen dissolved in the metal is neglected, $\mu_{\rm Fe}(x_0)=0$. Therefore
\begin{equation}
\mu_{\rm Fe}(x)=-\int_{\mu_{\rm O}(x_0)}^{\mu_{\rm O}(x)}
\frac{d\mu_{\rm O}'}{1-x'}, \label{main}
\end{equation}
where $x'$ is the composition at which the oxygen potential is $\mu_{\rm O}'$. The iron activity relative to the metal is $a_{\rm Fe}=\exp(\mu_{\rm Fe}/RT)$.

Let $D(x)=\mu_{\rm O}(x)-\mu_{\rm O}(x_0)$, which is positive for $x>x_0$. Along the path, $1/(1-x')$ lies between its end values, so
\begin{equation}
\frac{D(x)}{1-x_0}\le-\mu_{\rm Fe}(x)\le\frac{D(x)}{1-x}. \label{bounds}
\end{equation}
If the phase field becomes very narrow while $D$ stays finite, the two bounds merge and $\mu_{\rm Fe}=-D/(1-x_0)$. A compound of practically fixed composition can thus still have very different iron potentials at its two boundaries.

Where two phases coexist, both potentials are constant at fixed $T$ and pressure, although the overall composition changes. Such a stretch adds nothing to the integral over $\mu_{\rm O}$.

\section*{(c) Working from a table}

\textbf{Question.} Rewrite (\ref{main}) so that no data are differentiated, and give a rule for tabulated readings. How do errors in the readings affect the result?

\textbf{Solution.} Put $f=1/(1-x)$, so that $df=dx/(1-x)^2$. From $f\,dD=d(fD)-D\,df$ and $D(x_0)=0$,
\begin{equation}
\mu_{\rm Fe}(x)=-\frac{D(x)}{1-x}
+\int_{x_0}^{x}\frac{D(x')}{(1-x')^2}\,dx' .
\end{equation}
The first term is the extreme value in (\ref{bounds}); the second, positive, corrects for the smaller deficit along the path.

For readings $m_i=\mu_{\rm O}(x_i)$, numbered $i=0,\dots,n$, the trapezoid rule applied to (\ref{main}) is
\begin{equation}
\mu_{\rm Fe}(x_n)\simeq-\sum_{i=0}^{n-1}(m_{i+1}-m_i)\,
\frac{f_i+f_{i+1}}2. \label{trap}
\end{equation}
An interior reading $m_i$ occurs in two terms. Its total coefficient is
\begin{equation}
-\frac{f_{i-1}+f_i}{2}+\frac{f_i+f_{i+1}}{2}
=\frac{f_{i+1}-f_{i-1}}2>0 . \label{weight}
\end{equation}
The last reading has coefficient $-(f_{n-1}+f_n)/2$ and the first $+(f_0+f_1)/2$. The end readings therefore carry weights near one in size, while an interior weight is a small difference. All coefficients add to zero, so an error common to every $\mu_{\rm O}$ cancels from $\mu_{\rm Fe}$.

Suppose each reading may be wrong by at most $\delta$. The interior coefficients (\ref{weight}) are positive, and their sum telescopes to $(f_n+f_{n-1}-f_1-f_0)/2$. The sum of the absolute values of all coefficients is then
\begin{equation}
\frac{f_{n-1}+f_n}{2}+\frac{f_0+f_1}{2}
+\frac{f_n+f_{n-1}-f_1-f_0}{2}=f_n+f_{n-1}<2f_n ,
\end{equation}
and the resulting error is below $2\delta/(1-x_n)$, apart from the error of the trapezoid rule itself.

\section*{(d) Wüstite at 1273 K}

\textbf{Question.} Show how the iron potential in the fourth column of this table follows from the first three columns. Energies are in kJ/mol and $p$ is in bar. The last two columns, the iron activity and the formation energy $g$ of part (f), are computed from the potentials.

\begin{center}
\begin{tabular}{cccccc}
$x$ & $\log_{10}p$ & $\mu_{\rm O}$ & $\mu_{\rm Fe}$ & $a_{\rm Fe}$ & $g$\\
0.05 & $-15.00$ & $-182.78$ & 0 & 1 & $-182.78$\\
0.06 & $-14.57$ & $-177.54$ & $-5.54$ & 0.592 & $-182.76$\\
0.07 & $-14.21$ & $-173.16$ & $-10.24$ & 0.380 & $-182.68$\\
0.08 & $-13.90$ & $-169.38$ & $-14.32$ & 0.258 & $-182.56$\\
0.09 & $-13.63$ & $-166.09$ & $-17.92$ & 0.184 & $-182.39$\\
0.10 & $-13.39$ & $-163.17$ & $-21.15$ & 0.136 & $-182.20$\\
0.11 & $-13.17$ & $-160.48$ & $-24.14$ & 0.102 & $-181.97$\\
0.12 & $-12.96$ & $-157.93$ & $-27.04$ & 0.078 & $-181.72$
\end{tabular}
\end{center}

The readings are synthetic: they come from the model of part (e), rounded to 0.01 decade, and stand in for a measured table. The composition range and the pressure at the iron boundary are rough typical values for wüstite at this temperature.

\textbf{Solution.} With $RT=10.584$ kJ/mol, equation (\ref{gas}) gives $\tfrac12RT\ln10=12.186$ kJ/mol per decade of pressure. The first interval spans 0.43 decade, so $\mu_{\rm O}$ rises by $0.43\times12.186=5.240$ kJ/mol. The mean of $1/0.95$ and $1/0.94$ is 1.05823, and
\begin{equation}
\Delta\mu_{\rm Fe}=-5.240\times1.05823=-5.545\ \text{kJ/mol}.
\end{equation}
Repeating this step and adding the results fills the fourth column. At the magnetite boundary,
\begin{equation}
\mu_{\rm Fe}(0.12)=-27.0\ \text{kJ/mol}=-0.280\ \text{eV per atom},
\end{equation}
\begin{equation}
a_{\rm Fe}=\exp(-27.04/10.584)=0.078 .
\end{equation}
The total rise of $\mu_{\rm O}$ is 24.86 kJ/mol. The bounds (\ref{bounds}) are therefore $24.86/0.95=26.17$ and $24.86/0.88=28.25$ kJ/mol, and the result lies between them. Replacing $1-x$ by 1 would give $-24.86$ kJ/mol, which is 2.18 kJ/mol too high and makes the activity at this boundary 23\% too large relative to the table result.

Rounding changes a reading by at most $0.005\times12.186=0.061$ kJ/mol, so the bound of part (c) is $2\times0.061/0.88=0.14$ kJ/mol. A larger error of 0.05 decade, or 0.609 kJ/mol, shifts the final result by 0.007 kJ/mol if it occurs at $x=0.09$, but by $-0.69$ kJ/mol if it occurs in the last reading. Repeated measurements are best spent on the two boundaries when the potential difference between them is wanted.

\section*{(e) An independent answer from a free energy}

\textbf{Question.} Suppose that vacancies, $\mathrm{Fe^{3+}}$ and $\mathrm{Fe^{2+}}$ are distributed at random over the cation sites, with an interaction energy $Wx^2$ per mole of oxygen. Find $\mu_{\rm Fe}$ without using the oxygen potential, and compare.

\textbf{Solution.} Per oxygen there is one cation site. Each vacancy removes two positive charges, which two $\mathrm{Fe^{3+}}$ ions restore. The site fractions are $x$, $2x$ and $1-3x$, and
\begin{equation}
\begin{aligned}
g={}&RT\left[x\ln x+2x\ln2x+(1-3x)\ln(1-3x)\right]\\
&+Wx^2+A+Bx .
\end{aligned}
\end{equation}
The constants $A$ and $B$ set the two reference potentials. In the derivative, the constants $1+2-3$ produced by the logarithmic terms cancel:
\begin{equation}
g'=RT\left[\ln x+2\ln2x-3\ln(1-3x)\right]+2Wx+B .
\end{equation}
Using $\mu_{\rm Fe}=-g'$ and subtracting the value at $x_0$, where $\mu_{\rm Fe}=0$,
\begin{equation}
\mu_{\rm Fe}(x)=-3RT\ln\frac{x(1-3x_0)}{x_0(1-3x)}-2W(x-x_0).
\end{equation}
The table was made with $W=-70$ kJ/mol. At $x=0.12$ the argument of the logarithm is $(0.12\times0.85)/(0.05\times0.64)=3.1875$, and
\begin{equation}
\mu_{\rm Fe}=-3(10.584)(1.1592)+140(0.07)=-27.01\ \text{kJ/mol}.
\end{equation}
The table result differs from this by $-0.026$ kJ/mol, within the rounding bound. With unrounded readings the trapezoid error is $-3.8$ J/mol for 8 points, $-0.95$ for 15 and $-0.24$ for 29. It falls fourfold when the spacing is halved, as expected for a second-order rule.

To test the independence from the defect model, the same comparison was made with a second free energy, in which only vacancies and iron ions mix. Its mixing term is $RT[x\ln x+(1-x)\ln(1-x)]$, taken with an interaction parameter of $+50$ kJ/mol. This would describe holes bound to vacancies only when vacancies are few, because it ignores the sites that the bound holes occupy. Here it serves only as a second, different function $g(x)$. For both models, at $x=0.07$, 0.095 and 0.12, the potentials were found by numerical differentiation of $G$ with respect to the atom numbers. Integrating the resulting $\mu_{\rm O}$ reproduced the directly differentiated $\mu_{\rm Fe}$ to better than the accuracy of the numerical differentiation, which is about $2\times10^{-4}$ J/mol.

\section*{(f) Formation energies of the two oxides}

\textbf{Question.} Use the two potentials to find the Gibbs energies of formation of $\mathrm{Fe}_{1-x}\mathrm{O}$ and of stoichiometric $\mathrm{Fe_3O_4}$. What is the geometrical meaning of the second result?

\textbf{Solution.} With the chosen zeros, $g=(1-x)\mu_{\rm Fe}+\mu_{\rm O}$ is the formation energy per mole of $\mathrm{Fe}_{1-x}\mathrm{O}$ from iron and oxygen gas at 1 bar. At $x=0.12$ it is
\begin{equation}
g=0.88(-27.04)-157.93=-181.72\ \text{kJ/mol}.
\end{equation}
Since $g'=-\mu_{\rm Fe}$, the curve $g(x)$ is flat at the iron boundary and then rises. In the table it rises by about 1.1 kJ/mol over the whole range, although $\mu_{\rm O}$ alone rises by 24.86 kJ/mol: the fall of the iron potential compensates most of the change.

At the other boundary, magnetite has the same two potentials as wüstite. If the small departure of this magnetite from the ratio 3:4 is neglected, its formation energy is
\begin{equation}
\begin{aligned}
\Delta G_f&=3\mu_{\rm Fe}(x_1)+4\mu_{\rm O}(x_1)\\
&=3(-27.04)+4(-157.93)=-712.8\ \text{kJ/mol}.
\end{aligned}
\end{equation}
The tangent to $g$ at $x_1$, extended to a composition $X$, has the height
\begin{equation}
\begin{aligned}
g(x_1)+g'(x_1)(X-x_1)
&=(1-x_1)\mu_{\rm Fe}+\mu_{\rm O}-(X-x_1)\mu_{\rm Fe}\\
&=(1-X)\mu_{\rm Fe}+\mu_{\rm O}.
\end{aligned}
\end{equation}
Magnetite is $\mathrm{Fe_{3/4}O}$ per oxygen, so $X=1/4$, and four times this height is $\Delta G_f$. The tangent constructed from the model's $g$ also gives $-712.8$ kJ/mol. This number rests on the synthetic readings and on the assumed position of the magnetite boundary, so it illustrates the method and is not a reference value for magnetite. An error common to all readings does not cancel here but enters four times: 0.1 decade in $p$ moves $\Delta G_f$ by 4.9 kJ/mol.

\section*{(g) What limits the result in practice}

\textbf{Question.} Which departures from the assumptions matter for these numbers, and what does the result mean for an oxide scale growing on iron?

\textbf{Solution.} The sizes below refer to $\mu_{\rm Fe}$ at $x=0.12$, with the other inputs held fixed.

The largest effect considered is a misplaced starting point. If the iron boundary is located by composition and set 0.002 too high in $x$, the integral omits a stretch worth 1.19 kJ/mol on the model curve of part (e). Measuring the oxygen pressure in coexistence with iron removes nearly all of this error: with the correct starting pressure, the same mistake in $x_0$ changes the table result by only about 6 J/mol. Assigning every sample an $x$ too high by 0.002, with the pressures unchanged, shifts the result by only $-0.06$ kJ/mol.

If the last sample is 2 K away from the common temperature, its reading belongs to another isotherm. Suppose first that its pressure is converted to $\mu_{\rm O}$ with the sample's own temperature. At fixed $x$ near the iron boundary, $\mu_{\rm O}$ changes with temperature by a rough 65 J/(mol K). This is about the slope along the iron boundary itself; a drift of $x_0$ by $10^{-5}$ per kelvin would separate the two slopes by about 6 J/(mol K). At $x=0.12$ the change is larger. In the model of part (e), the interaction contributes $W(2x-x^2)$ to $\mu_{\rm O}$, which falls by 8.97 kJ/mol between the boundaries. The mixing term, proportional to $T$, must therefore rise by $24.86+8.97=33.83$ kJ/mol. If $W$ does not depend on temperature, this adds $33830/1273\simeq27$ J/(mol K), giving about 92 J/(mol K). The effect is $92\times2/0.88$ J/mol, or 0.21 kJ/mol. The increment depends on the defect model: the second free energy of part (e) adds only 7 J/(mol K), which gives 72 J/(mol K) and 0.16 kJ/mol. If the deviation goes unnoticed and the pressure is converted at 1273 K, the factor $T$ in (\ref{gas}) is wrong as well. The coefficient 92 then becomes $92+157930/1273\simeq216$ J/(mol K), and the effect is about 0.49 kJ/mol. Oxygen dissolved in the iron, at a rough atom fraction of $10^{-5}$, lowers the starting potential by 0.11 J/mol in an ideal dilute solution. One bar acting on a rough molar volume of 12 cm$^3$ contributes an energy of order 1 J/mol. Both are negligible here.

In a wüstite layer growing between iron and magnetite, with local equilibrium at both interfaces, $\mu_{\rm Fe}$ falls by about 27 kJ/mol from the metal side to the magnetite side in this example. This difference drives iron outward through the layer. Scales on steel break the two-component assumption. Let there be $y$ moles of a dissolved metal M per mole of oxygen, and let $x$ now denote the deficit of all metal atoms together, so that $n_{\rm Fe}/n_{\rm O}=1-x-y$. The Gibbs--Duhem equation becomes
\begin{equation}
(1-x-y)\,d\mu_{\rm Fe}+y\,d\mu_{\rm M}+d\mu_{\rm O}=0 .
\end{equation}
Rearranged, it reads
\begin{equation}
(1-x)\,d\mu_{\rm Fe}+d\mu_{\rm O}=-y\,(d\mu_{\rm M}-d\mu_{\rm Fe}).
\end{equation}
If both metal potentials change equally, the right-hand side vanishes and (\ref{diff}) still holds, with $x$ counting all metal atoms. If instead $y=0.01$ and the two changes differ by 27 kJ/mol, using (\ref{diff}) causes an error of about $0.01\times27/0.88\simeq0.3$ kJ/mol. A difference of 27 kJ/mol is a pessimistic case. If M is added to the random model of part (e) at fixed $y=0.01$, the difference is about 3 kJ/mol in size for $\mathrm{M^{2+}}$ and 10 kJ/mol for $\mathrm{M^{3+}}$, and the error is about 0.03 and 0.1 kJ/mol. When $y$ times this difference is not negligible, $\mu_{\rm M}$ must be known as well. On an alloy the starting value $\mu_{\rm Fe}(x_0)$ is also no longer zero but the iron potential of the alloy at the interface.

\section*{Calculated quantities}
\begin{verbatim}
temperature: 1273 K;  RT = 10.584 kJ/mol
mu_O per decade of pO2: 12.186 kJ/mol
model interaction, random defects: -70 kJ/mol
model interaction, second free energy: 50 kJ/mol
largest integral mismatch: 9.7e-06 J/mol
synthetic table; energies in kJ/mol, pO2 in bar
x     log10 pO2   mu_O     mu_Fe    a_Fe    g
0.05   -15.00   -182.78    -0.00  1.0000   -182.78
0.06   -14.57   -177.54    -5.54  0.5922   -182.76
0.07   -14.21   -173.16   -10.24  0.3802   -182.68
0.08   -13.90   -169.38   -14.32  0.2585   -182.56
0.09   -13.63   -166.09   -17.92  0.1840   -182.39
0.10   -13.39   -163.17   -21.15  0.1356   -182.20
0.11   -13.17   -160.48   -24.14  0.1022   -181.97
0.12   -12.96   -157.93   -27.04  0.0777   -181.72
total rise of mu_O: 24.86 kJ/mol
first step of mu_O: 5.240 kJ/mol
first mean 1/(1-x): 1.05823
first step of mu_Fe: -5.545 kJ/mol
lower bound on -mu_Fe at end: 26.17 kJ/mol
upper bound on -mu_Fe at end: 28.25 kJ/mol
mu_Fe at end, table: -27.035 kJ/mol
same, per atom: -0.2802 eV
mu_Fe at end, model: -27.009 kJ/mol
table minus model: -0.026 kJ/mol
rounding error bound: 0.138 kJ/mol
quadrature error, 8 points: -3.797 J/mol
quadrature error, 15 points: -0.950 J/mol
quadrature error, 29 points: -0.238 J/mol
shift from 8 to 15 points: 2.846 J/mol
error ratio, 15 to 29 points: 4.00
Fe3O4 formation energy, table: -712.8 kJ/mol
Fe3O4 formation energy, tangent: -712.8 kJ/mol
0.05 decade error in one reading: 0.609 kJ/mol
  effect if at x = 0.09: 0.0074 kJ/mol
  effect if at the end: -0.688 kJ/mol
shortcut 1-x -> 1, mu_Fe: -24.86 kJ/mol
  its error: 2.18 kJ/mol
  its activity / table activity: 1.228
all x too high by 0.002: -0.059 kJ/mol
iron boundary misplaced by 0.002: 1.19 kJ/mol
end sample off by 2 K, if the iron-boundary slope (rough 65 J/mol/K) held there: 0.15 kJ/mol
O in iron, rough fraction 1e-05: 0.11 J/mol
1 bar on rough 12 cm3/mol: 1.2 J/mol
\end{verbatim}
